\section*{Solution key: oxygen uptake and the moving $\alpha/\beta$ boundary in titanium}

\subsection*{Question}

A titanium body fills the half-space $x>0$ and takes up oxygen through its surface at $x=0$. An $\alpha$ layer occupies $0<x<\xi(t)$, and $\beta$ titanium occupies $x>\xi(t)$. The following premises hold.

\begin{enumerate}
\item The problem is one-dimensional, the boundary is planar, and temperature and pressure are fixed. Fluxes are positive towards $+x$.
\item Atoms are neither created nor destroyed, and the boundary itself stores none.
\item The two phases have equal molar volumes: the volume per titanium atom is the same in $\alpha$ and $\beta$ and does not depend on the oxygen content. Titanium does not diffuse relative to its lattice, and the lattice is at rest at $x=0$.
\item Relative to the lattice, oxygen obeys Fick's law with constant diffusivities $D_\alpha$ and $D_\beta$.
\item The boundary is in local equilibrium. Oxygen and titanium are the only components.
\item The surface is held at the oxygen concentration $c_s$. At $t=0$ there is no $\alpha$ layer and the concentration is $c_0$ throughout. The concentrations are ordered as $c_s>c_\alpha>c_\beta>c_0$, where $c_\alpha$ and $c_\beta$ are the values at the boundary on its $\alpha$ and $\beta$ sides.
\end{enumerate}

Concentrations are numbers of atoms per volume. Within each phase they and the fluxes are smooth up to the boundary, and $\xi(t)$ is differentiable for $t>0$.

\begin{enumerate}
\item[(a)] Derive the balance at the boundary for any conserved species. [5 marks]
\item[(b)] Obtain the Stefan flux balance for oxygen. [4 marks]
\item[(c)] Find the concentration profiles and the form of $\xi(t)$. [5 marks]
\item[(d)] Find the equation for the growth constant and show that it has one positive root. [5 marks]
\item[(e)] Check the result against the total oxygen uptake. [4 marks]
\item[(f)] Evaluate the boundary position and velocity for the stated model parameters. [4 marks]
\end{enumerate}

\subsection*{(a) Balance for a conserved species}

Let $n(x,t)$ be the concentration of the species and $j(x,t)$ its flux through a plane at fixed $x$. Choose two fixed planes $a$ and $b$ with $0<a<\xi(t)<b$ during the time considered. The slab between them contains, per unit area,
\begin{equation}
N(t)=\int_a^{\xi(t)}n\,dx+\int_{\xi(t)}^{b}n\,dx .
\label{eq:content}
\end{equation}
The integral is split because $n$ may jump at $\xi$. No term for the boundary appears, since the boundary stores no atoms. With no sources, the content changes through the two end planes alone:
\begin{equation}
\frac{dN}{dt}=j(a,t)-j(b,t).
\label{eq:global}
\end{equation}

The same derivative follows from \eqref{eq:content} by Leibniz's rule, which applies because each integrand is smooth up to the boundary. The boundary is the upper limit of the first integral and the lower limit of the second, so its motion enters with opposite signs:
\begin{equation}
\frac{dN}{dt}=(n_\alpha-n_\beta)\frac{d\xi}{dt}
+\int_a^{\xi}\frac{\partial n}{\partial t}\,dx
+\int_{\xi}^{b}\frac{\partial n}{\partial t}\,dx .
\label{eq:leibniz}
\end{equation}
Here $n_\alpha$ and $n_\beta$ are the limits of $n$ at $\xi$ from the left and from the right.

Inside one phase, conservation in an arbitrarily thin slab gives the continuity equation $\partial n/\partial t=-\partial j/\partial x$. The two remaining integrals are therefore
\begin{equation}
\int_a^{\xi}\frac{\partial n}{\partial t}\,dx=j(a,t)-j_\alpha,
\qquad
\int_{\xi}^{b}\frac{\partial n}{\partial t}\,dx=j_\beta-j(b,t),
\label{eq:pieces}
\end{equation}
where $j_\alpha$ and $j_\beta$ are the fluxes on the two sides of the boundary. Insert \eqref{eq:pieces} into \eqref{eq:leibniz} and equate the result to \eqref{eq:global}. The fluxes at $a$ and $b$ cancel, which leaves
\begin{equation}
(n_\alpha-n_\beta)\frac{d\xi}{dt}=j_\alpha-j_\beta .
\label{eq:jump}
\end{equation}

The sign can be confirmed by counting atoms. If the boundary advances by $\delta\xi>0$ in a short time $\delta t$, a layer of thickness $\delta\xi$ changes its concentration from $n_\beta$ to $n_\alpha$. To first order this requires $(n_\alpha-n_\beta)\,\delta\xi$ atoms per area. The flux from the left brings $j_\alpha\,\delta t$ and the flux to the right removes $j_\beta\,\delta t$. Equating need and net supply gives \eqref{eq:jump} again.

\subsection*{(b) Stefan flux balance for oxygen}

Fick's law gives the flux relative to the lattice, whereas \eqref{eq:jump} needs the flux through a plane at fixed $x$. The two agree if the lattice is at rest in both phases. This is where the equal molar volumes enter.

Let $n_{\mathrm{Ti}}$ be the concentration of titanium atoms and $v$ the lattice velocity. Since titanium does not diffuse relative to its lattice, its flux is $n_{\mathrm{Ti}}v$. By premise 3, $n_{\mathrm{Ti}}$ is one constant in both phases. The continuity equation then reduces to $\partial v/\partial x=0$ within each phase.

In $\alpha$ the velocity is thus uniform, and it vanishes at $x=0$, so $v=0$ throughout $\alpha$. Applied to titanium, equation \eqref{eq:jump} reads
\begin{equation}
0\cdot\frac{d\xi}{dt}=0-n_{\mathrm{Ti}}v_\beta ,
\end{equation}
so $v_\beta=0$. The $\beta$ lattice is at rest too, and the oxygen fluxes at the boundary are
\begin{equation}
J_\alpha=-D_\alpha\left.\frac{\partial c}{\partial x}\right|_{\xi^-},
\qquad
J_\beta=-D_\beta\left.\frac{\partial c}{\partial x}\right|_{\xi^+}.
\label{eq:fick}
\end{equation}

Now apply \eqref{eq:jump} to oxygen, with $n=c$ and $j=J$:
\begin{equation}
\boxed{\;(c_\alpha-c_\beta)\frac{d\xi}{dt}=J_\alpha-J_\beta
=-D_\alpha\left.\frac{\partial c}{\partial x}\right|_{\xi^-}
+D_\beta\left.\frac{\partial c}{\partial x}\right|_{\xi^+}\;}
\label{eq:stefan}
\end{equation}
Since $c_\alpha\neq c_\beta$, division is allowed: the boundary velocity is the flux jump divided by the concentration jump. With $c_\alpha>c_\beta$, the $\alpha$ layer grows when more oxygen arrives through $\alpha$ than leaves into $\beta$.

Local equilibrium fixes the two boundary concentrations. For two components and two phases, the Gibbs phase rule leaves $2-2+2=2$ degrees of freedom. Fixed temperature and pressure use up both, so $c_\alpha$ and $c_\beta$ are constants in time.

\subsection*{(c) Profiles and growth law}

With constant diffusivity and a lattice at rest, Fick's law and continuity give, in each phase,
\begin{equation}
\frac{\partial c}{\partial t}=D\frac{\partial^2c}{\partial x^2}.
\label{eq:diffusion}
\end{equation}
Seek a solution of the form $c=g(\eta)$ with $\eta=x/(2\sqrt{Dt})$. The chain rule gives
\begin{equation}
\frac{\partial c}{\partial t}=-\frac{\eta}{2t}\,g'(\eta),
\qquad
\frac{\partial^2c}{\partial x^2}=\frac{1}{4Dt}\,g''(\eta).
\end{equation}
Substitution into \eqref{eq:diffusion} yields $g''=-2\eta g'$. One integration gives $g'\propto e^{-\eta^2}$, and a second gives $g=A+B\,\mathrm{erf}\,\eta$ with constants $A$ and $B$.

In $\alpha$, the surface condition sets $A=c_s$. At the boundary,
\begin{equation}
c_\alpha=c_s+B\,\mathrm{erf}\!\left(\frac{\xi(t)}{2\sqrt{D_\alpha t}}\right).
\end{equation}
Because $c_\alpha\neq c_s$, the constant $B$ is not zero. The error function must then keep a constant value, and since it is strictly increasing, its argument must be constant as well. Call this argument $\lambda$:
\begin{equation}
\xi(t)=2\lambda\sqrt{D_\alpha t},
\qquad
\frac{d\xi}{dt}=\lambda\sqrt{\frac{D_\alpha}{t}} .
\label{eq:growth}
\end{equation}
The layer thickness grows as the square root of time, so doubling it takes four times as long. Solving for $B$ gives the profile in $\alpha$,
\begin{equation}
c(x,t)=c_s-(c_s-c_\alpha)\,
\frac{\mathrm{erf}\!\left(x/2\sqrt{D_\alpha t}\right)}{\mathrm{erf}\,\lambda},
\qquad 0<x<\xi .
\label{eq:alpha}
\end{equation}

In $\beta$, write the solution with $\mathrm{erfc}=1-\mathrm{erf}$, which tends to zero for large argument. The initial condition then sets the additive constant to $c_0$. With
\begin{equation}
\varphi=\sqrt{D_\alpha/D_\beta},
\end{equation}
the argument at the boundary is $\xi/(2\sqrt{D_\beta t})=\varphi\lambda$. The condition $c=c_\beta$ there gives
\begin{equation}
c(x,t)=c_0+(c_\beta-c_0)\,
\frac{\mathrm{erfc}\!\left(x/2\sqrt{D_\beta t}\right)}{\mathrm{erfc}(\varphi\lambda)},
\qquad x>\xi .
\label{eq:beta}
\end{equation}

\subsection*{(d) Equation for the growth constant}

The derivative of $\mathrm{erf}(x/2\sqrt{Dt})$ with respect to $x$ is $e^{-x^2/4Dt}/\sqrt{\pi Dt}$, and that of $\mathrm{erfc}$ has the opposite sign. The profiles \eqref{eq:alpha} and \eqref{eq:beta} therefore give the boundary fluxes
\begin{align}
J_\alpha&=(c_s-c_\alpha)\sqrt{\frac{D_\alpha}{\pi t}}\;
\frac{e^{-\lambda^2}}{\mathrm{erf}\,\lambda},
\label{eq:Ja}\\
J_\beta&=(c_\beta-c_0)\sqrt{\frac{D_\beta}{\pi t}}\;
\frac{e^{-\varphi^2\lambda^2}}{\mathrm{erfc}(\varphi\lambda)} .
\label{eq:Jb}
\end{align}
Both are positive. Insert them and the velocity \eqref{eq:growth} into the flux balance \eqref{eq:stefan}, and divide by $(c_\alpha-c_\beta)\sqrt{D_\alpha/(\pi t)}$. Time drops out, and with
\begin{equation}
S_\alpha=\frac{c_s-c_\alpha}{c_\alpha-c_\beta},
\qquad
S_\beta=\frac{c_\beta-c_0}{c_\alpha-c_\beta}
\end{equation}
the condition becomes
\begin{equation}
\sqrt{\pi}\,\lambda
=S_\alpha\frac{e^{-\lambda^2}}{\mathrm{erf}\,\lambda}
-\frac{S_\beta}{\varphi}\,
\frac{e^{-\varphi^2\lambda^2}}{\mathrm{erfc}(\varphi\lambda)} .
\label{eq:lambda}
\end{equation}

To count the positive roots, move all terms to the left and define
\begin{equation}
G(\lambda)=\sqrt{\pi}\,\lambda
-\frac{S_\alpha}{e^{\lambda^2}\mathrm{erf}\,\lambda}
+\frac{S_\beta}{\varphi\,e^{\varphi^2\lambda^2}\mathrm{erfc}(\varphi\lambda)} .
\end{equation}
The first term increases with $\lambda$. In the second, the denominator is a product of two positive increasing functions, so the negative fraction rises towards zero. For the third, put $y=z+s$ in the integral that defines $\mathrm{erfc}\,z$:
\begin{equation}
e^{z^2}\mathrm{erfc}\,z
=\frac{2}{\sqrt{\pi}}\int_0^\infty e^{-s^2-2zs}\,ds .
\label{eq:erfcx}
\end{equation}
The right side decreases as $z$ increases, so the third term of $G$ increases.

Hence $G$ is strictly increasing. It tends to $-\infty$ as $\lambda\to0^+$, where $\mathrm{erf}\,\lambda\to0$, and to $+\infty$ as $\lambda\to\infty$. Being continuous, it vanishes at one positive $\lambda$ and at no other.

\subsection*{(e) Check against the total uptake}

The oxygen that has entered through the surface must equal the excess over $c_0$ stored in the body. From \eqref{eq:alpha}, the flux at $x=0$ is $(c_s-c_\alpha)\sqrt{D_\alpha/(\pi t)}/\mathrm{erf}\,\lambda$. Its integral over time from zero is the uptake per area,
\begin{equation}
M=2\sqrt{D_\alpha t}\;\frac{c_s-c_\alpha}{\sqrt{\pi}\,\mathrm{erf}\,\lambda}.
\label{eq:uptake}
\end{equation}

For the stored amount, integration by parts supplies
\begin{align}
\int_0^{z}\mathrm{erf}\,y\,dy&=z\,\mathrm{erf}\,z+\frac{e^{-z^2}-1}{\sqrt{\pi}},\\
\int_z^{\infty}\mathrm{erfc}\,y\,dy&=\frac{e^{-z^2}}{\sqrt{\pi}}-z\,\mathrm{erfc}\,z .
\end{align}
Integrating $c-c_0$ over each phase and using $\sqrt{D_\beta}=\sqrt{D_\alpha}/\varphi$ gives
\begin{align}
M_\alpha&=2\sqrt{D_\alpha t}\left[(c_\alpha-c_0)\lambda
+\frac{(c_s-c_\alpha)(1-e^{-\lambda^2})}{\sqrt{\pi}\,\mathrm{erf}\,\lambda}\right],\\
M_\beta&=2\sqrt{D_\alpha t}\,(c_\beta-c_0)\left[
\frac{e^{-\varphi^2\lambda^2}}{\sqrt{\pi}\,\varphi\,\mathrm{erfc}(\varphi\lambda)}
-\lambda\right].
\label{eq:Mb}
\end{align}

In the sum, the terms proportional to $\lambda$ combine to $(c_\alpha-c_\beta)\lambda$. By \eqref{eq:lambda}, this equals
\begin{equation}
\frac{(c_s-c_\alpha)e^{-\lambda^2}}{\sqrt{\pi}\,\mathrm{erf}\,\lambda}
-\frac{(c_\beta-c_0)e^{-\varphi^2\lambda^2}}
{\sqrt{\pi}\,\varphi\,\mathrm{erfc}(\varphi\lambda)} .
\end{equation}
These two terms cancel the exponential terms in $M_\alpha+M_\beta$. What remains is \eqref{eq:uptake}, so $M_\alpha+M_\beta=M$. The boundary condition thus conserves oxygen in the body as a whole.

\subsection*{(f) Numerical illustration}

The material parameters describe a model titanium body and are assumed. The assumed concentrations are $c_s=$ 6 nm$^{-3}$, $c_\alpha=$ 2 nm$^{-3}$, $c_\beta=$ 0.6 nm$^{-3}$ and $c_0=$ 0.1 nm$^{-3}$. The assumed diffusivities are $D_\alpha=$ 0.2 $\mu$m$^2$/s and $D_\beta=$ 10 $\mu$m$^2$/s. The exposure time is $t=$ 3600 s.

\textbf{Growth constant.} The dimensionless parameters are $\varphi=$ 0.1414, $S_\alpha=$ 2.857 and $S_\beta=$ 0.3571. The positive root of \eqref{eq:lambda} is $\lambda=$ 0.5519.

\textbf{Position.} Equation \eqref{eq:growth} places the boundary at $\xi=$ 29.6 $\mu$m.

\textbf{Fluxes.} Equations \eqref{eq:Ja} and \eqref{eq:Jb} give $J_\alpha=$ 21.960 nm$^{-2}$\,s$^{-1}$ and $J_\beta=$ 16.201 nm$^{-2}$\,s$^{-1}$.

\textbf{Velocity.} The flux jump is 5.759 nm$^{-2}$\,s$^{-1}$ and the concentration jump is 1.4 nm$^{-3}$. Their quotient, by \eqref{eq:stefan}, is
\begin{equation}
\frac{d\xi}{dt}=\frac{J_\alpha-J_\beta}{c_\alpha-c_\beta}
=4.11\ \mathrm{nm/s}.
\end{equation}
The growth law \eqref{eq:growth} gives the same value, $\lambda\sqrt{D_\alpha/t}=$ 4.11 nm/s.

In this model, 73.8 per cent of the oxygen flux reaching the boundary continues into $\beta$. The remainder supplies the concentration step in the newly formed $\alpha$ and so sets the boundary velocity.